**Julliere's ratio compared with counted tunneling electrons**

The program tests $(R_{AP}-R_P)/R_P=2P_1P_2/(1-P_1P_2)$, where $P_1$ and $P_2$ are the spin polarizations of the electrode densities of states and $R_P$, $R_{AP}$ are the parallel and antiparallel resistances. It diagonalizes a finite tunneling Hamiltonian for each spin channel, evolves the filled states and counts the electrons that cross. It asserts that each counted rate agrees with the golden rule within 1%, and that the resulting ratio agrees with the formula within one percentage point, also for a reversed sign of $P_2$. For polarizations 0.5 and 0.4 the formula gives 50.00% and the count 49.92%. A tenfold larger matrix element lowers the counted ratio to 42.70%, and the program asserts a drop of more than three percentage points. Symbolic algebra confirms the identity for general densities. Quadrature of the current integral at 300 K, with minority densities that slope in energy, gives 50.03% at 0.001 V and 44.74% at 0.5 V; the program asserts agreement with the formula at the small bias and a clear deviation at the large one.

## Numerical verification

```python
"""Test of Julliere's ratio for a magnetic tunnel junction:
    (R_AP - R_P)/R_P = 2 P1 P2 / (1 - P1 P2)
P1, P2 : spin polarizations of the densities of states at the Fermi level
R_P, R_AP : resistances for parallel / antiparallel magnetizations
M : constant, spin-conserving tunneling matrix element
The independent road is exact time evolution of a finite tunneling
Hamiltonian: electrons crossing the barrier are counted, with no golden rule.
Energies are in eV, times in seconds, densities of states in 1/eV.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, hbar, k
from scipy.special import expit

HBAR_EV = hbar / e
BANDWIDTH = 2.0
BIAS = 0.4
T_START, T_END = 40e-15, 160e-15


def levels(density):
    """Evenly spaced levels filling a band centred on zero energy."""
    count = int(round(density * BANDWIDTH))
    return (np.arange(count) + 0.5) / density - BANDWIDTH / 2


def counted_rate(density1, density2, matrix_element):
    """Electrons per second from electrode 1 to 2, by exact evolution."""
    e1, e2 = levels(density1), levels(density2)
    n1 = len(e1)
    ham = np.diag(np.concatenate([e1, e2]))
    ham[:n1, n1:] = matrix_element
    ham[n1:, :n1] = matrix_element
    filled = np.concatenate([e1 < BIAS / 2, e2 < -BIAS / 2])
    energies, vectors = np.linalg.eigh(ham)
    number = []
    for time in (T_START, T_END):
        phase = np.exp(-1j * energies * time / HBAR_EV)
        amplitudes = (vectors[n1:] * phase) @ vectors[filled].T
        number.append(np.sum(np.abs(amplitudes) ** 2))
    return (number[1] - number[0]) / (T_END - T_START)


def julliere(p1, p2):
    return 2 * p1 * p2 / (1 - p1 * p2)


def polarization(up, down):
    return (up - down) / (up + down)


# Model electrodes: (up, down) densities in the parallel configuration
dos1, dos2 = (150.0, 50.0), (140.0, 60.0)
M = 5e-5
P1, P2 = polarization(*dos1), polarization(*dos2)
predicted = julliere(P1, P2)
channels = {"P up": (dos1[0], dos2[0]), "P down": (dos1[1], dos2[1]),
            "AP up": (dos1[0], dos2[1]), "AP down": (dos1[1], dos2[0])}

# The observation time must end before discrete levels cause a revival
revival = 2 * np.pi * HBAR_EV * min(dos1 + dos2)
assert T_END < revival

print(f"Densities electrode 1 up, down: {dos1[0]:.0f}, {dos1[1]:.0f} 1/eV")
print(f"Densities electrode 2 up, down: {dos2[0]:.0f}, {dos2[1]:.0f} 1/eV")
print(f"Matrix element M: {M:.1e} eV")
print(f"P1, P2: {P1:.3f}, {P2:.3f} (dimensionless)")
print(f"Simulation bandwidth: {BANDWIDTH:.1f} eV, bias: {BIAS:.1f} V")
print(f"Counting from {T_START*1e15:.0f} to {T_END*1e15:.0f} fs")
print(f"Earliest revival time: {revival*1e15:.1f} fs")

# Golden-rule rate against counted electrons, one spin channel at a time
golden, counted = {}, {}
for name, (d1, d2) in channels.items():
    golden[name] = 2 * np.pi / HBAR_EV * M**2 * d1 * d2 * BIAS
    counted[name] = counted_rate(d1, d2, M)
    print(f"{name}: golden rule {golden[name]:.4e} 1/s, "
          f"counted {counted[name]:.4e} 1/s")
    # 1 percent covers finite bandwidth and higher orders in M
    assert abs(counted[name] / golden[name] - 1) < 0.01


def conductances(rates):
    """Two spin channels in parallel; result in siemens."""
    return (e * (rates["P up"] + rates["P down"]) / BIAS,
            e * (rates["AP up"] + rates["AP down"]) / BIAS)


gp, gap = conductances(golden)
gp_count, gap_count = conductances(counted)
ratio_count = gp_count / gap_count - 1
assert abs(ratio_count - predicted) < 0.01
print(f"Golden rule G_P, G_AP: {gp*1e9:.2f}, {gap*1e9:.2f} nS")
print(f"Golden rule R_P, R_AP: {1e-6/gp:.3f}, {1e-6/gap:.3f} Mohm")
print(f"Counted R_P, R_AP: {1e-6/gp_count:.3f}, "
      f"{1e-6/gap_count:.3f} Mohm")
print(f"Julliere ratio from P1, P2: {100*predicted:.2f} %")
print(f"Ratio from counted electrons: {100*ratio_count:.2f} %")
print(f"Same change divided by R_AP: {100*(1-gap/gp):.2f} %")

# Negative polarization of electrode 2: its up and down densities exchanged
negative_formula = julliere(P1, polarization(dos2[1], dos2[0]))
negative_count = gap_count / gp_count - 1
assert abs(negative_count - negative_formula) < 0.01
print(f"P2 sign reversed: formula {100*negative_formula:.2f} %, "
      f"counted {100*negative_count:.2f} %")

# Strong coupling must spoil the lowest-order result
M_strong = 10 * M
strong = {n: counted_rate(a, b, M_strong) for n, (a, b) in channels.items()}
gps, gaps = conductances(strong)
ratio_strong = gps / gaps - 1
assert ratio_strong < predicted - 0.03
print(f"Strong coupling M = {M_strong:.1e} eV: "
      f"counted ratio {100*ratio_strong:.2f} %")

# General algebra, starting from the densities of states
a, b, c, d = sp.symbols("a b c d", positive=True)
from_densities = (a * c + b * d) / (a * d + b * c) - 1
from_formula = julliere(polarization(a, b), polarization(c, d))
assert sp.simplify(from_densities - from_formula) == 0

# Current integral at finite temperature, flat or sloping minority densities
TEMPERATURE = 300.0
SLOPE = 1.0  # relative change of minority density per eV
kt = k * TEMPERATURE / e
grid = np.linspace(-1.5, 1.5, 60001)
step = grid[1] - grid[0]


def window(bias):
    return expit((bias / 2 - grid) / kt) - expit((-bias / 2 - grid) / kt)


for bias in (0.001, 0.5):
    assert abs(np.sum(window(bias)) * step / bias - 1) < 1e-6


def sloped_ratio(bias):
    """Resistance ratio V/I when minority densities vary with energy."""
    minority1 = dos1[1] * (1 + SLOPE * (grid - bias / 2))
    minority2 = dos2[1] * (1 + SLOPE * (grid + bias / 2))
    parallel = dos1[0] * dos2[0] + minority1 * minority2
    anti = dos1[0] * minority2 + minority1 * dos2[0]
    weight = window(bias)
    return np.sum(parallel * weight) / np.sum(anti * weight) - 1


small, large = sloped_ratio(0.001), sloped_ratio(0.5)
assert abs(small - predicted) < 0.002  # thermal smearing of the slope
assert abs(large - predicted) > 0.02
print(f"Sloping minority densities: {SLOPE:.1f} per eV, "
      f"T = {TEMPERATURE:.0f} K")
print(f"Sloping densities, bias 0.001 V: ratio {100*small:.2f} %")
print(f"Sloping densities, bias 0.5 V: ratio {100*large:.2f} %")

# A single unpolarized electrode removes the effect
unpolarized = 100.0
plain_p = sum(counted_rate(x, unpolarized, M) for x in dos1)
plain_formula = julliere(P1, polarization(unpolarized, unpolarized))
# An actual spin-resolved reversal acts on electrode 1 here
plain_ap = sum(counted_rate(x, unpolarized, M) for x in dos1[::-1])
assert abs(plain_p / plain_ap - 1 - plain_formula) < 1e-9
print(f"Electrode 2 unpolarized: ratio {100*plain_formula:.2f} %")
print("OK")
```

Output:

```
Densities electrode 1 up, down: 150, 50 1/eV
Densities electrode 2 up, down: 140, 60 1/eV
Matrix element M: 5.0e-05 eV
P1, P2: 0.500, 0.400 (dimensionless)
Simulation bandwidth: 2.0 eV, bias: 0.4 V
Counting from 40 to 160 fs
Earliest revival time: 206.8 fs
P up: golden rule 2.0046e+11 1/s, counted 2.0026e+11 1/s
P down: golden rule 2.8638e+10 1/s, counted 2.8633e+10 1/s
AP up: golden rule 8.5913e+10 1/s, counted 8.5875e+10 1/s
AP down: golden rule 6.6821e+10 1/s, counted 6.6798e+10 1/s
Golden rule G_P, G_AP: 91.76, 61.18 nS
Golden rule R_P, R_AP: 10.897, 16.346 Mohm
Counted R_P, R_AP: 10.907, 16.353 Mohm
Julliere ratio from P1, P2: 50.00 %
Ratio from counted electrons: 49.92 %
Same change divided by R_AP: 33.33 %
P2 sign reversed: formula -33.33 %, counted -33.30 %
Strong coupling M = 5.0e-04 eV: counted ratio 42.70 %
Sloping minority densities: 1.0 per eV, T = 300 K
Sloping densities, bias 0.001 V: ratio 50.03 %
Sloping densities, bias 0.5 V: ratio 44.74 %
Electrode 2 unpolarized: ratio 0.00 %
OK
```
